**Subband truncation in a wide, nondegenerate flat box**

Keeping only subbands with edges below \(E_c\) loses the sheet-density fraction \(\operatorname{erfc}\sqrt{E_c/k_BT}\) in the wide limit, so a loss of one part per million needs \(E_c\approx12\,k_BT\). Here \(E_c\) is measured from the band bottom, \(k_BT\) is the thermal energy, \(L\) is the box width and \(m\) is the effective mass. The program asserts that this cutoff agrees with an explicit subband sum in a very wide box, and that a half-step formula describes the loss in a 100 nm box to within 2 percent. Further assertions compare the subband density with in-plane quadrature, the flat-box loss with finite-difference diagonalization, and the formulas for wall loss and degeneracy with direct sums. For \(L=100\) nm, \(m=0.3\) electron masses and 300 K, the output gives a cutoff of 0.309 eV and 50 subbands. It also sizes the effects of band bending, finite barriers, nonparabolicity, mass along the confinement direction and a temperature of 400 K. With 50 subbands kept, the example's nonparabolicity raises the loss to 5.1 ppm, and operation at 400 K raises it to 17 ppm.

## Verification by program

```python
"""Result under test: in a wide flat box with Boltzmann electrons, keeping only
subbands with edge below Ec loses the sheet-density fraction erfc(sqrt(Ec/kT)),
so a loss of 1e-6 needs Ec of about 12 kT.
Symbols: L width (nm), m mass along z (electron masses), kT (eV), lam thermal
wavelength (nm), root_a = sqrt(E1/kT), x = sqrt(Ec/kT), N number of kept
subbands, eta = Fermi level above the band bottom divided by kT.
Energies are in eV and lengths in nm unless a label says otherwise."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import erfc, erfcinv

HB2 = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18     # hbar^2/(2 m_e), eV nm^2
KB = sc.k / sc.e                                  # eV/K
L, m, T = 100.0, 0.3, 300.0
density_cm3, eps_r, barrier, alpha = 1e15, 12.0, 3.0, 0.5
target = 1e-6
kT = KB * T
C = HB2 / m


def root_a_of(width, mass, temperature):
    return np.pi / width * np.sqrt(HB2 / mass / (KB * temperature))


def lost_after(weights):
    """Entry N is the fraction of the total carried by subbands above the Nth."""
    tail = np.cumsum(weights[::-1])[::-1]
    return tail / tail[0]


def box_loss(width, mass, temperature, nmax=None):
    r = root_a_of(width, mass, temperature)
    n = np.arange(1, (nmax or int(12 / r) + 20) + 1)
    return lost_after(np.exp(-(r * n)**2))


def count_needed(loss):
    return int(np.argmax(loss <= target))


def levels(potential, step, number):
    """Lowest levels of the finite-difference Hamiltonian with hard ends."""
    diag = 2 * C / step**2 + potential
    off = np.full(len(potential) - 1, -C / step**2)
    return eigh_tridiagonal(diag, off, eigvals_only=True,
                            select='i', select_range=(0, number - 1))


# Cutoff from the formula, and from an explicit sum in a very wide box
x = erfcinv(1 - 0.5) * 0 + float(-__import__('scipy.special').special.ndtri(target / 2) / np.sqrt(2))
assert abs(erfc(x) / target - 1) < 1e-9
r_huge = root_a_of(1e5, m, T)
N_huge = count_needed(box_loss(1e5, m, T))
assert abs((r_huge * N_huge)**2 / x**2 - 1) < 1e-3
log_term = np.log(1 / target)
x2_asym = log_term
for _ in range(30):
    x2_asym = log_term - 0.5 * np.log(np.pi * x2_asym)
assert abs(x2_asym - x**2) < 0.06      # neglected relative term is 1/(2 x^2)

# Sheet density of one subband and of the whole box
lam = np.sqrt(4 * np.pi * C / kT)
root_a = root_a_of(L, m, T)
per_subband = kT / (2 * np.pi * C)
inplane = quad(lambda k: k / np.pi * np.exp(-C * k * k / kT), 0, 12 * np.sqrt(kT / C))[0]
assert abs(inplane / per_subband - 1) < 1e-8
n_all = np.arange(1, 401)
sheet_sum = inplane * np.exp(-(root_a * n_all)**2).sum()
Nc = 2 / lam**3
assert abs(sheet_sum / (Nc * L * (1 - lam / (2 * L))) - 1) < 1e-8

# Count for the example, with the half-step formula for finite width
loss = box_loss(L, m, T)
N_est = x / root_a
N = count_needed(loss)
half_step = {}
for k in (N - 1, N):
    half_step[k] = erfc(root_a * (k + 0.5)) / (1 - lam / (2 * L))
    assert abs(half_step[k] / loss[k] - 1) < 0.02   # next term is about 1 percent
assert abs(N - N_est) < 1.5
spacing = 2 * x * root_a

widths = (20.0, 100.0, 1000.0, 10000.0)
width_rows = []
for w in widths:
    kept = int(x / root_a_of(w, m, T))
    width_rows.append((w, kept, box_loss(w, m, T)[kept]))
assert abs(width_rows[-1][2] / target - 1) < 0.005

# Levels by diagonalization, without and with band bending
M = 1999
h = L / (M + 1)
z = h * np.arange(1, M + 1)
E_flat = levels(np.zeros(M), h, 110)
loss_fd = lost_after(np.exp(-(E_flat - E_flat[0]) / kT))[N]
assert abs(loss_fd / loss[N] - 1) < 0.02            # mesh error below 1 percent
bend = sc.e * density_cm3 * 1e6 * (L * 1e-9)**2 / (8 * sc.epsilon_0 * eps_r)
E_bent = levels(bend * (1 - (2 * z / L - 1)**2), h, 110)
loss_bent = lost_after(np.exp(-(E_bent - E_bent[0]) / kT))[N]
assert abs(loss_bent / loss_fd - 1) < 0.02

# Finite barriers: interfaces lie midway between mesh points
pad = 5.0
points = int(round((L + 2 * pad) / h))
zz = (np.arange(points) + 0.5) * h
E_fin = levels(np.where((zz < pad) | (zz > pad + L), barrier, 0.0), h, 110)
loss_fin = lost_after(np.exp(-(E_fin - E_fin[0]) / kT))[N]
kappa = np.sqrt((barrier - E_fin[N]) / C)
assert abs(E_fin[N] / E_flat[N] / (L / (L + 2 / kappa))**2 - 1) < 1e-3
assert loss_fin > loss_fd

# Local loss near a wall and away from the walls
def local_loss(position):
    shape = np.sin(np.pi * np.outer(position, n_all) / L)**2
    w = shape * np.exp(-(root_a * n_all)**2)
    return w[:, N:].sum(axis=1) / w.sum(axis=1)

xc = root_a * (N + 0.5)
wall_loss = local_loss(np.array([0.02]))[0]
wall_formula = erfc(xc) + 2 * xc * np.exp(-xc**2) / np.sqrt(np.pi)
assert abs(wall_loss / wall_formula - 1) < 0.03
inner = local_loss(np.linspace(20, 80, 6001))
assert abs(inner.mean() / erfc(xc) - 1) < 0.05
wall_at_x = target + 2 * x * np.exp(-x**2) / np.sqrt(np.pi)

# Degeneracy: subband sum in a wide box against the Fermi-integral formula
def fermi_integral(eta):
    return 4 / np.sqrt(np.pi) * quad(lambda u: u * u / (1 + np.exp(u * u - eta)), 0, 9)[0]

r_wide = root_a_of(1000.0, m, T)
n_wide = np.arange(1, 2001)
N_wide = int(round(x / r_wide))
deg_rows = []
for eta in (0.0, 5.0):
    summed = lost_after(np.log1p(np.exp(eta - (r_wide * n_wide)**2)))[N_wide]
    formula = erfc(r_wide * (N_wide + 0.5)) * np.exp(eta) / fermi_integral(eta)
    assert abs(summed / formula - 1) < 0.015
    deg_rows.append((eta, summed))
eta_example = np.log(density_cm3 * 1e-21 / Nc)
deg_shift = np.exp(eta_example) / fermi_integral(eta_example) - 1

# Nonparabolic band: E (1 + alpha E) = hbar^2 k^2 / 2m
def energy_np(g):
    return (-1 + np.sqrt(1 + 4 * alpha * g)) / (2 * alpha)

edges_np = energy_np(kT * (root_a * n_all)**2)
weights_np = np.exp(-edges_np / kT) * (1 + 2 * alpha * (edges_np + kT))
g30 = kT * (root_a * 30)**2
direct = quad(lambda s: np.exp(-(energy_np(g30 + s * kT) - edges_np[29]) / kT), 0, 80)[0]
assert abs(direct * np.exp(-edges_np[29] / kT) / weights_np[29] - 1) < 1e-6
loss_np = lost_after(weights_np)
N_np = count_needed(loss_np)
edge_np = edges_np[N_np - 1] / kT
assert N_np > N and 11.5 < edge_np < 13.5

# Other masses along z and a higher temperature
mass_rows = [(mz, count_needed(box_loss(L, mz, T))) for mz in (0.2, 0.9)]
assert abs(mass_rows[1][1] / mass_rows[0][1] / np.sqrt(0.9 / 0.2) - 1) < 0.03
loss_hot = box_loss(L, m, 400.0)
N_hot = count_needed(loss_hot)
assert abs(N_hot / N / np.sqrt(400 / T) - 1) < 0.03

print(f"Width L = {L:.0f} nm; mass = {m} m_e; T = {T:.0f} K")
print(f"Density = {density_cm3:.1e} cm^-3; relative permittivity = {eps_r:.0f}")
print(f"Thermal energy kT = {kT*1e3:.3f} meV")
print(f"Thermal wavelength = {lam:.3f} nm")
print(f"Lowest level E1 = {C*(np.pi/L)**2*1e3:.4f} meV; sqrt(E1/kT) = {root_a:.5f}")
print(f"Target lost fraction = {target:.1e}")
print(f"x = sqrt(Ec/kT) = {x:.4f}; Ec/kT = {x**2:.3f}")
print(f"ln(1/target) = {log_term:.3f}; asymptotic Ec/kT = {x2_asym:.3f}")
print(f"Cutoff energy Ec = {x**2*kT:.4f} eV")
print(f"erfc(sqrt(12)) = {erfc(np.sqrt(12)):.3e}")
for f in (1e-3, 1e-4, 1e-8):
    lo, hi = 0.0, 10.0
    for _ in range(80):
        mid = (lo + hi) / 2
        lo, hi = (mid, hi) if erfc(mid) > f else (lo, mid)
    print(f"Lost fraction {f:.0e} needs Ec/kT = {lo**2:.3f}")
print(f"Estimated count x/sqrt(E1/kT) = {N_est:.2f}; needed by sum = {N}")
print(f"Level spacing at cutoff = {spacing:.3f} kT")
print(f"Wall correction lam/(2L) = {lam/(2*L):.4f}")
for k in (N - 1, N):
    print(f"Keep {k}: lost (sum) = {loss[k]*1e6:.3f} ppm; half-step formula = {half_step[k]*1e6:.3f} ppm")
for w, kept, value in width_rows:
    print(f"L = {w:.0f} nm, levels below Ec = {kept}: lost = {value*1e6:.3f} ppm")
print(f"Diagonalization, keep {N}: lost = {loss_fd*1e6:.3f} ppm")
print(f"Wall loss at Ec for target, formula = {wall_at_x*1e6:.2f} ppm")
print(f"Keep {N}: loss at 0.02 nm from wall = {wall_loss*1e6:.2f} ppm; formula = {wall_formula*1e6:.2f} ppm")
print(f"Keep {N}: loss 20 to 80 nm, mean = {inner.mean()*1e6:.3f}, min = {inner.min()*1e6:.3f}, max = {inner.max()*1e6:.3f} ppm")
print(f"Effective density of states = {Nc*1e21:.3e} cm^-3; eta = {eta_example:.2f}")
print(f"Degeneracy changes the loss by relative {deg_shift:.1e}")
for eta, value in deg_rows:
    print(f"L = 1000 nm, eta = {eta:.0f}, keep {N_wide}: lost = {value*1e6:.2f} ppm")
print(f"Band bending = {bend*1e3:.3f} meV = {bend/kT:.4f} kT")
print(f"Keep {N}, bent band: lost = {loss_bent*1e6:.3f} ppm")
print(f"Barrier = {barrier:.1f} eV; approximate widening 2/kappa at cutoff = {2/kappa:.3f} nm")
print(f"Keep {N}, finite barrier: lost = {loss_fin*1e6:.3f} ppm")
print(f"Nonparabolicity alpha = {alpha} per eV; keep {N}: lost = {loss_np[N]*1e6:.2f} ppm")
print(f"Nonparabolic count needed = {N_np}; last kept edge = {edge_np:.2f} kT")
for mz, value in mass_rows:
    print(f"Mass along z = {mz} m_e: count needed = {value}")
print(f"At 400 K, keep {N}: lost = {loss_hot[N]*1e6:.2f} ppm; count needed = {N_hot}")
print("OK")
```

It prints:

```
Width L = 100 nm; mass = 0.3 m_e; T = 300 K
Density = 1.0e+15 cm^-3; relative permittivity = 12
Thermal energy kT = 25.852 meV
Thermal wavelength = 7.857 nm
Lowest level E1 = 0.1253 meV; sqrt(E1/kT) = 0.06963
Target lost fraction = 1.0e-06
x = sqrt(Ec/kT) = 3.4589; Ec/kT = 11.964
ln(1/target) = 13.816; asymptotic Ec/kT = 12.001
Cutoff energy Ec = 0.3093 eV
erfc(sqrt(12)) = 9.634e-07
Lost fraction 1e-03 needs Ec/kT = 5.414
Lost fraction 1e-04 needs Ec/kT = 7.568
Lost fraction 1e-08 needs Ec/kT = 16.421
Estimated count x/sqrt(E1/kT) = 49.67; needed by sum = 50
Level spacing at cutoff = 0.482 kT
Wall correction lam/(2L) = 0.0393
Keep 49: lost (sum) = 1.125 ppm; half-step formula = 1.136 ppm
Keep 50: lost (sum) = 0.679 ppm; half-step formula = 0.687 ppm
L = 20 nm, levels below Ec = 9: lost = 2.883 ppm
L = 100 nm, levels below Ec = 49: lost = 1.125 ppm
L = 1000 nm, levels below Ec = 496: lost = 1.016 ppm
L = 10000 nm, levels below Ec = 4967: lost = 1.000 ppm
Diagonalization, keep 50: lost = 0.685 ppm
Wall loss at Ec for target, formula = 25.86 ppm
Keep 50: loss at 0.02 nm from wall = 17.43 ppm; formula = 17.59 ppm
Keep 50: loss 20 to 80 nm, mean = 0.655, min = 0.402, max = 0.913 ppm
Effective density of states = 4.123e+18 cm^-3; eta = -8.32
Degeneracy changes the loss by relative 8.6e-05
L = 1000 nm, eta = 0, keep 497: lost = 1.26 ppm
L = 1000 nm, eta = 5, keep 497: lost = 16.19 ppm
Band bending = 1.885 meV = 0.0729 kT
Keep 50, bent band: lost = 0.686 ppm
Barrier = 3.0 eV; approximate widening 2/kappa at cutoff = 0.436 nm
Keep 50, finite barrier: lost = 0.762 ppm
Nonparabolicity alpha = 0.5 per eV; keep 50: lost = 5.11 ppm
Nonparabolic count needed = 55; last kept edge = 12.61 kT
Mass along z = 0.2 m_e: count needed = 41
Mass along z = 0.9 m_e: count needed = 86
At 400 K, keep 50: lost = 17.06 ppm; count needed = 57
OK
```
